# Shoulder loss of an ideally etched spacer

A conformal film of thickness $t$ on a vertical mandrel of height $H$, etched straight down by $t(1+f)$, leaves a spacer whose outer wall ends at the height $H-t(1+f)$. I derive this in two steps: I construct the surface of the deposited film, and then I move that surface with the law of a directional etch.

## 1. Premises and conventions

I work in a cross-section perpendicular to long, straight mandrel lines, so that an area in the section is a volume per unit length of line. The height $z$ is measured upward from the floor on which the mandrels stand. The coordinate $x$ is measured horizontally from the right-hand wall of one mandrel, positive into the open gap.

**P1. Geometry.** The floor is the plane $z=0$. The mandrel is the rectangle $-W\le x\le 0$, $0\le z\le H$, with vertical walls and sharp corners. Identical mandrels repeat with a gap $S$ between them. I take $H>t$ and $S>2t$.

**P2. Conformal deposition.** The film consists of all points outside the original solid, floor plus mandrels, whose shortest distance to that solid is at most $t$.

**P3. Directional etch.** The etching particles travel vertically downward with a uniform, constant flux $\Gamma$ per unit horizontal area. Each particle that strikes the film removes a volume $\Omega$ at the point of impact, whatever the angle of incidence. There is no reflection, no redeposition and no other removal process.

**P4. Etch stop.** The mandrel and the floor are not etched.

**P5. Amount of etch.** The etch depth $d$ is the thickness that the etch would remove from a sufficiently thick horizontal film. I write

$$
d=t(1+f),\qquad f\ge 0, \tag{1}
$$

and call $f$ the overetch fraction.

By the *shoulder* I mean the upper end of the vertical outer wall of the film or spacer. Its height is $s$, and the *shoulder loss* is its distance below the mandrel top, $L=H-s$.

The structure and both processes are mirror-symmetric about the centre of a mandrel and about the centre of a gap. I can therefore restrict the calculation to the half-cell $-W/2\le x\le S/2$.

## 2. The film after deposition

### Distance to the solid

By P2 I need the distance from a point $(x,z)$ in the open space to the solid. The distance to a union of bodies is the smallest of the distances to each. The distance to the floor is $z$. A point in the gap with $0<x\le S/2$ is horizontally $x$ from my mandrel and $S-x\ge x$ from the next. Since the mandrels have equal heights, the next one is no nearer, and I can drop it.

The squared distance to a point $(x',z')$ of my mandrel is $(x-x')^2+(z-z')^2$. The coordinates $x'$ and $z'$ range independently over two intervals, so I minimise the two terms separately. For $x>0$ the first is smallest at $x'=0$. The second vanishes at $z'=z$ if $z\le H$, and is smallest at $z'=H$ if $z>H$. For a point above the mandrel top the minimum is at $x'=x$, $z'=H$. The distance to the mandrel is thus

$$
\rho(x,z)=
\begin{cases}
z-H, & x\le 0,\ z>H,\\
x, & x>0,\ z\le H,\\
\sqrt{x^2+(z-H)^2}, & x>0,\ z>H.
\end{cases} \tag{2}
$$

In the third region the nearest point of the mandrel is its upper corner $(0,H)$. A point of the open space belongs to the film when $\min(z,\rho)\le t$.

### The three kinds of column

I apply this condition to one vertical column at a time.

*Above the mandrel*, $x\le 0$. Here $\rho=z-H$ is smaller than $z$, and the film fills $H<z\le H+t$.

*Beside the wall*, $0<x\le t$. Every point with $0<z\le H$ has $\rho=x\le t$ and lies in the film. A point with $z>H$ is farther than $t$ from the floor, because $H>t$. It lies in the film when $x^2+(z-H)^2\le t^2$. The two pieces join, and the film fills $0<z\le H+\sqrt{t^2-x^2}$.

*In the open gap*, $t<x\le S/2$. This region exists because $S>2t$. Here $\rho\ge x>t$, so membership is decided by the distance to the floor, and the film fills $0<z\le t$.

The upper surface of the film before etching is therefore

$$
Z_0(x)=
\begin{cases}
H+t, & -W/2\le x\le 0,\\
H+\sqrt{t^2-x^2}, & 0<x\le t,\\
t, & t<x\le S/2.
\end{cases} \tag{3}
$$

The middle branch is a quarter circle of radius $t$ centred on the mandrel corner. At $x=t$ the function jumps from $H$ down to $t$, and this jump is the vertical outer wall of the film. The shoulder of the unetched film thus stands at $z=H$, a distance $t$ below the top of the film.

I can check that the arc describes growth at equal speed in all normal directions. When a surface $z=Z(x)$ rises by $\delta Z$, it advances along its normal by $\delta Z/\sqrt{1+(\partial_x Z)^2}$. On the arc,

$$
\frac{\partial Z_0}{\partial t}=\frac{t}{\sqrt{t^2-x^2}},\qquad
\sqrt{1+\left(\frac{\partial Z_0}{\partial x}\right)^2}
=\sqrt{1+\frac{x^2}{t^2-x^2}}=\frac{t}{\sqrt{t^2-x^2}}.
$$

The ratio is one. An added thickness $\delta t$ advances the arc by $\delta t$ along its normal, as it does the flat parts.

### Vertical thickness

Each column contains a single unbroken interval of film. Its length $T(x)$ is $Z_0(x)$ minus the height of the underlying solid, which is $H$ on the mandrel and zero elsewhere:

$$
T(x)=
\begin{cases}
H+\sqrt{t^2-x^2}, & 0<x\le t,\\
t, & \text{on the mandrel and in the open gap}.
\end{cases} \tag{4}
$$

In the strip beside the wall $T\ge H>t$. Every column in that strip holds more film than any column outside it.

## 3. Motion of the surface during the etch

### From the flux to the equation of motion

Let $\tau$ be the etch time and $Z(x,\tau)$ the film surface. Let $\theta$ be the angle between the outward normal and the upward vertical, so that

$$
\cos\theta=\frac{1}{\sqrt{1+(\partial_x Z)^2}}.
$$

The surface (3) has no overhang, so the vertical flux reaches the top of every column. A surface element of area $dA$ has the horizontal projection $\cos\theta\,dA$ and intercepts $\Gamma\cos\theta\,dA$ particles per unit time. By P3 it loses the volume $\Omega\Gamma\cos\theta\,dA$ per unit time. Dividing by $dA$, I obtain the speed at which it recedes along its normal:

$$
v_n=r\cos\theta,\qquad r=\Omega\Gamma. \tag{5}
$$

The constant $r$ is the etch rate of a horizontal film, so $d=r\tau$ by P5. On a vertical wall $\cos\theta=0$ and the normal speed vanishes.

The relation between vertical and normal displacement that I used for the deposition now reads

$$
\frac{\partial_\tau Z}{\sqrt{1+(\partial_x Z)^2}}=-v_n=-\frac{r}{\sqrt{1+(\partial_x Z)^2}}.
$$

The slope factor is the same on both sides and cancels:

$$
\partial_\tau Z=-r. \tag{6}
$$

A tilted element receives fewer particles per unit of its own area, by the factor $\cos\theta$. A given normal recession lowers it by more, by the factor $1/\cos\theta$. The product is independent of the tilt.

### The jump and the etch stop

The slope is undefined at the jump $x=t$, so I also obtain (6) by a balance that needs no slope. A column of width $dx$ receives $\Gamma\,dx$ particles per unit time and unit length of line. It loses the cross-sectional area $r\,dx$ per unit time, and by P3 it exchanges no material with its neighbours. Its top therefore falls at the rate $r$. This holds for columns arbitrarily close to the jump on either side, so the jump stays at $x=t$.

Each column is shortened from the top and remains a single interval. No overhang forms, and the argument applies throughout the etch. By P4 a column stops changing when its film is used up. The vertical thickness left after the depth $d$ is

$$
T_d(x)=\max\bigl[\,0,\ T(x)-d\,\bigr]. \tag{7}
$$

## 4. The spacer profile and its shoulder

I insert (4) into (7). The mandrel top and the open gap have $T=t$, so both clear at $d=t$, which is $f=0$. The shortest column in the strip is the one at $x=t$, with $T=H$, and it survives as long as $d<H$. The flat surfaces are therefore clear, and the whole strip is still covered, when $t\le d<H$. With (1) this range is

$$
0\le f<f_c,\qquad f_c=\frac{H}{t}-1. \tag{8}
$$

It is not empty, because $H>t$. The remaining film stands on the floor, so its vertical thickness is also its height $h(x)$:

$$
\boxed{\,h(x)=H-t(1+f)+\sqrt{t^2-x^2},\qquad 0<x\le t.\,} \tag{9}
$$

This is the spacer. Its top is the quarter circle of (3), with unchanged radius $t$ and with its centre lowered from $(0,H)$ to $(0,H-d)$.

At $x=t$ the square root vanishes, and beyond that point there is no film. The outer wall runs from the floor up to

$$
\boxed{\,s=h(t)=H-t(1+f),\qquad L=H-s=t(1+f).\,} \tag{10}
$$

The shoulder loss equals the etch depth, because the shoulder starts level with the mandrel top and descends with the rest of the surface. Equations (9) and (10) hold under P1 to P5 in the range (8).

At the other edge, $x\to 0$, the square root tends to $t$. The spacer meets the mandrel at the height

$$
h_{\mathrm{in}}=H-ft. \tag{11}
$$

The etch thus bares a band of height $ft$ at the top of the mandrel wall. Subtracting (10) from (11) gives

$$
h_{\mathrm{in}}-s=t. \tag{12}
$$

The shoulder loss has two parts. The part $t$ is the height of the rounded cap and is present already at $f=0$. The part $ft$ comes from the overetch and lowers the inner edge and the shoulder equally. Neither part contains $H$, so within the range (8) a taller mandrel raises the shoulder and leaves the loss unchanged.

### A check by motion along the normals

The shoulder descends at the rate $r$ although the normal speed (5) vanishes there. To check that these statements agree, I follow points that move along the surface normal. On the arc the outward normal is $(\sin\theta,\cos\theta)$, and (5) requires

$$
\frac{dx}{d\tau}=-r\cos\theta\sin\theta,\qquad \frac{dz}{d\tau}=-r\cos^2\theta. \tag{13}
$$

I try the paths

$$
x=\frac{t}{\cosh q},\qquad z=H-r\tau+t\tanh q,\qquad q=q_0+\frac{r\tau}{t}\ge 0,
$$

where the constant $q_0$ labels the point. Since $1/\cosh^2 q+\tanh^2 q=1$, these points lie on the circle of radius $t$ about $(0,H-r\tau)$. The normal of that circle has $\sin\theta=1/\cosh q$ and $\cos\theta=\tanh q$. Differentiation gives

$$
\frac{dx}{d\tau}=-r\,\frac{\tanh q}{\cosh q},\qquad
\frac{dz}{d\tau}=-r+\frac{r}{\cosh^2 q}=-r\tanh^2 q,
$$

which is (13). Points that start on the arc have $q_0\ge 0$. A point of the wall at height $z_w$ rests until $r\tau=H-z_w$, when the centre of the circle reaches its level. It then follows the path with $q_0=-(H-z_w)/t$, starting from $q=0$ with zero velocity. The shoulder is the moving boundary between the resting points and the receding ones, and its height $H-r\tau$ agrees with (10).

## 5. Consequences of the profile

### Shape near the shoulder

The slope of (9) is

$$
\frac{dh}{dx}=-\frac{x}{\sqrt{t^2-x^2}}.
$$

It is negative throughout the strip, so the shoulder is the lowest point of the spacer top. The slope vanishes at the mandrel and diverges as $x\to t$, where the arc joins the outer wall with a common vertical tangent.

At a distance $\varepsilon$ inside the outer wall I have $t^2-(t-\varepsilon)^2=\varepsilon(2t-\varepsilon)$, and therefore

$$
h(t-\varepsilon)-s=\sqrt{\varepsilon(2t-\varepsilon)}. \tag{14}
$$

For $0<\varepsilon<t$ this exceeds $\varepsilon$. A height read slightly inside the outer wall overstates the shoulder height by more than the lateral offset of the reading.

### Width

Solving $h(x)=z$ for $x$ gives the width of the spacer at the height $z$:

$$
w(z)=
\begin{cases}
t, & 0\le z\le s,\\
\sqrt{t^2-(z-s)^2}, & s<z\le s+t.
\end{cases} \tag{15}
$$

The shoulder height is thus the height up to which the spacer has the full deposited width. In the range (8) the width at the foot is $t$, independent of $f$.

For $d\ge H$ the shoulder has reached the floor, and (7) removes the outer columns of the strip. The foot then ends where $H+\sqrt{t^2-x^2}=d$, which gives

$$
w_{\mathrm{foot}}=\sqrt{t^2-(d-H)^2},\qquad H\le d\le H+t. \tag{16}
$$

The foot begins to narrow at $f=f_c$, and the spacer vanishes at $d=H+t$, which is $f=H/t$.

### Cross-sectional area

The area is the integral of (9). With $x=t\sin\theta$, the square root contributes

$$
\int_0^t\sqrt{t^2-x^2}\,dx=t^2\int_0^{\pi/2}\cos^2\theta\,d\theta=\frac{\pi t^2}{4}.
$$

The area $A$ and the mean height $\bar h$ are then

$$
A=ts+\frac{\pi t^2}{4},\qquad \bar h=\frac{A}{t}=s+\frac{\pi t}{4}. \tag{17}
$$

A rectangle of the same width and area would overstate the height of the outer wall by $\pi t/4$.

### The spacer as a mask

For pitch division I suppose that the mandrels are removed without change to the spacers. Each period $W+S$ then contains two lines of width $t$, separated alternately by spaces $W$ and $S-2t$. The spaces are equal when $S=W+2t$, and the pitch is then $W+t$, half the mandrel pitch.

Suppose that a later etch also obeys P3 and erodes the spacer by a further vertical depth $e$. By (7) it replaces $d$ with $d+e$. The lines keep their full width while $d+e<H$, that is, while $e<s$. The erosion that the mask can take without narrowing is therefore the shoulder height, which by (12) is less than the peak height by $t$.

## 6. The window for the overetch

I now let the film thickness and the etch depth vary from site to site, with both uniform across any one cell. The symbols $t$ and $f$ denote the nominal values. The local thickness $t'$ and the local depth $d'$ range independently over

$$
t(1-a)\le t'\le t(1+a),\qquad t(1+f)(1-b)\le d'\le t(1+f)(1+b),
$$

with fractional tolerances $0\le a<1$ and $0\le b<1$. I require P1 to hold for the thickest film. I then impose two conditions: the flat surfaces must clear at every site, and no shoulder may fall below a chosen height $s_{\min}>0$.

Clearing requires $d'\ge t'$. The hardest case is the smallest depth on the thickest film, $(1+f)(1-b)\ge 1+a$, which gives

$$
f\ge f_{\min}=\frac{a+b}{1-b}. \tag{18}
$$

By (10) the local shoulder stands at $H-d'$, independent of the local thickness. The lowest shoulder belongs to the largest depth, and the condition $H-t(1+f)(1+b)\ge s_{\min}$ gives

$$
f\le f_{\max}=\frac{H-s_{\min}}{t(1+b)}-1. \tag{19}
$$

The two conditions together imply $t'\le d'<H$, so my use of (10) is justified at every site. They can both be met when $f_{\min}\le f_{\max}$. Since $1+f_{\min}=(1+a)/(1-b)$, this is equivalent to

$$
H-s_{\min}\ge L^{*},\qquad L^{*}=t\,\frac{(1+a)(1+b)}{1-b}. \tag{20}
$$

The length $L^{*}$ is the smallest worst-site shoulder loss compatible with clearing all sites. It reduces to $t$ when both tolerances vanish.

## 7. Numerical illustration: a nitride spacer on a polysilicon gate

I take a silicon nitride sidewall film with $t$ = 30 nm on polysilicon gates with $H$ = 100 nm. The gates are the mandrels and stay in place. I assume a gap $S$ = 120 nm and an overetch fraction $f$ = 0.2, and I treat the deposition, the etch and the etch stop according to P2 to P4. The numbers that follow belong to this model.

The film is thinner than the gate is high, and a floor of width $S-2t$ = 60 nm lies between the facing film walls, so P1 holds. The limit in (8) is $f_c$ = 2.33, above the assumed overetch. The etch depth is $d$ = 36.0 nm, and (9) gives the following profile.

| $x/t$ | Distance from gate, $x$ (nm) | Height, $h$ (nm) | Depth below gate top, $H-h$ (nm) |
|---|---|---|---|
| 0 | 0 | 94.0 | 6.0 |
| 1/4 | 7.5 | 93.0 | 7.0 |
| 1/2 | 15.0 | 90.0 | 10.0 |
| 3/4 | 22.5 | 83.8 | 16.2 |
| 1 | 30.0 | 64.0 | 36.0 |

More than half of the drop from the inner edge to the shoulder occurs in the outermost quarter of the width. By (14), a height read 1 nm inside the outer wall lies 7.7 nm above the shoulder. By (17) the cross-section is 2627 nm² and the mean height is 87.6 nm.

For the window I assume a thickness tolerance $a$ = 0.05, an etch-depth tolerance $b$ = 0.05 and a required shoulder height $s_{\min}$ = 60 nm. The allowed loss, 40.0 nm, exceeds $L^{*}$ = 34.8 nm, so by (20) a window exists. Equations (18) and (19) place it between $f_{\min}$ = 0.105 and $f_{\max}$ = 0.270. The assumed overetch lies inside it and leaves the lowest shoulder at 62.2 nm.

At the nominal site the spacer is 30 nm wide at its foot and meets the gate at 94.0 nm, leaving 6.0 nm of gate wall bare. Its outer shoulder stands at **64.0 nm**. The shoulder loss is **36.0 nm**, of which 30 nm comes from the rounded cap and 6.0 nm from the overetch.